# Parallel tangents: how the driving force for precipitation responds to a change

**Question.** A metal line consists of a solvent A with a mole fraction 0.014 of a substitutional solute B. It is held at 773 K, where B-rich clusters of a phase β can nucleate in the matrix α. In which direction, and by how much, does the driving force for nucleation change if

1. the solute content is doubled,
2. β is replaced by a less stable variant of the same composition, with twice the solubility,
3. the temperature is raised to 823 K,
4. the nucleus may choose its own composition,
5. the solute content is lowered to 1.05 times the solubility?

Each change is made alone, starting from the same baseline. The line is a model system, so the numbers below belong to the model.

## Conventions

- $x$ is the mole fraction of B in the matrix, $x_0$ its actual value, and $y$ the mole fraction of B in the nucleus.
- $G_a(x)$ and $G_b(y)$ are the Gibbs energies of α and β per mole of atoms. A prime means a derivative with respect to composition.
- $D$ is the driving force per mole of atoms in the nucleus. A positive $D$ means that the Gibbs energy falls when β forms.
- $D$ contains the bulk chemical part. Interface and strain energies are left out.
- Temperature and pressure are fixed during nucleation, and the matrix is so large that its composition stays at $x_0$.

## The construction

A nucleus of composition $y$ takes $y$ moles of B and $1-y$ moles of A from the matrix for each mole of its atoms. The chemical potentials in the matrix are

$$\mu_A = G_a(x_0) - x_0\,G_a'(x_0), \qquad \mu_B = G_a(x_0) + (1-x_0)\,G_a'(x_0).$$

The Gibbs energy removed from the matrix is therefore

$$y\,\mu_B + (1-y)\,\mu_A = G_a(x_0) + (y-x_0)\,G_a'(x_0).$$

This is the height at $y$ of the tangent drawn to $G_a$ at $x_0$. Subtracting the Gibbs energy of the nucleus gives

$$D(x_0,y) = G_a(x_0) + (y-x_0)\,G_a'(x_0) - G_b(y).$$

The driving force is the vertical distance from the matrix tangent down to the β curve.

If $y$ can vary, $\partial D/\partial y = G_a'(x_0) - G_b'(y)$ vanishes where

$$G_b'(y) = G_a'(x_0).$$

There the tangent to the β curve is parallel to the matrix tangent. For $G_b''>0$ this point is a maximum of $D$.

## The form for an ideal matrix

Let $x_b$ be the baseline composition of the nucleus. Let $x_e<x_b$ be the matrix composition in equilibrium with β of composition $x_b$. The tangent to $G_a$ at $x_e$ then passes through the point $(x_b, G_b(x_b))$, so $D(x_e,x_b)=0$.

Let the chemical potentials in the matrix be $\mu_B = g_B + RT\ln x$ and $\mu_A = g_A + RT\ln(1-x)$, with $g_A$ and $g_B$ independent of $x$. This covers an ideal solution, and also a dilute one in which B obeys Henry's law and A obeys Raoult's law. Subtracting the tangent at $x_e$ from the tangent at $x_0$, both taken at $x_b$, gives

$$D = RT\left[x_b\ln\frac{x_0}{x_e} + (1-x_b)\ln\frac{1-x_0}{1-x_e}\right].$$

The constants $g_A$ and $g_B$ have cancelled. The formula requires $x_b$ and $x_e$ to belong to the same equilibrium. For a nucleus of another composition, $G_b$ at that composition has to be supplied separately.

## The slope that decides the sign

Differentiating the general expression at fixed $y=x_b$ gives

$$\frac{\partial D}{\partial x_0} = (x_b-x_0)\,G_a''(x_0).$$

With $x_0<x_b$ and $G_a''>0$, more solute means more driving force. Near $x_e$, where $D=0$, the first-order result is

$$D \approx (x_b-x_e)(x_0-x_e)\,G_a''(x_e), \qquad G_a''(x)=\frac{RT}{x(1-x)}\ \text{(ideal)}.$$

## Baseline

The assumed parameters are a solubility $x_e=$ 0.002 at 773 K and a nucleus composition $x_b=$ 0.85. With $RT=$ 6.43 kJ/mol, the ideal form gives

$D=$ 10.6 kJ/mol.

## Change 1: twice the solute

**Reasoning.** Doubling $x_0$ raises $\mu_B$ by $RT\ln 2$. Each mole of nucleus contains $x_b$ moles of B, so $D$ should rise by about $x_bRT\ln 2=$ 3.79 kJ/mol. The potential of A falls a little, which makes the true rise slightly smaller.

**Calculation.** The difference of two ideal forms is

$$\Delta D = RT\left[x_b\ln 2 + (1-x_b)\ln\frac{1-2x_0}{1-x_0}\right].$$

This gives +3.77 kJ/mol, or +35.5 % of the baseline. The estimate was right to within one percent. Here doubling the solute does not double the driving force, because the added amount, about $x_bRT\ln 2$, is smaller than the baseline $D$.

## Change 2: a variant with twice the solubility

**Reasoning.** The matrix and its tangent stay where they are. The less stable variant has a higher $G_b(x_b)$, and $D$ falls by exactly that rise. Since $x_e$ stands in the denominator of the main logarithm, the fall should be about $x_bRT\ln 2$, the same size as in change 1 with the opposite sign.

**Calculation.** Replacing $x_e$ by $2x_e$ gives $\Delta D=$ −3.78 kJ/mol, or −35.6 %.

If changes 1 and 2 are made together, the ratio $x_0/x_e$ is restored. The net shift is then −11.9 J/mol, and it comes from the solvent term alone.

## Change 3: a higher temperature

**Reasoning.** The prefactor $RT$ suggests a rise, but $x_e$ also depends on temperature. Both effects must be counted.

Let $\Delta H$ be the heat absorbed when one mole of β dissolves in the matrix, and $\Delta S$ the matching entropy change without the ideal mixing terms. Take both as independent of temperature, and keep $x_0$ and $x_b$ fixed. Then

$$D = \Delta H - T\Delta S + RT\left[x_b\ln x_0 + (1-x_b)\ln(1-x_0)\right].$$

This is linear in $T$, with the constant slope

$$\frac{dD}{dT} = \frac{D}{T} - \frac{\Delta H}{T}.$$

The first term is the effect of the prefactor at fixed $x_e$. The second is the effect of the changing solubility. The driving force falls on heating if $\Delta H>D$.

With an assumed $\Delta H=$ 40 kJ/mol this condition holds. The prefactor contributes +0.687 kJ/mol and the solubility −2.59 kJ/mol, so the predicted change is −1.90 kJ/mol.

**Calculation.** Setting $D=0$ at $x_0=x_e$ for the old temperature $T_1$ and the new temperature $T_2$, and subtracting, gives the new solubility $x_e(T_2)$:

$$\left[x_b\ln x_e + (1-x_b)\ln(1-x_e)\right]_{T_1}^{T_2} = \frac{\Delta H}{R}\left(\frac{1}{T_1}-\frac{1}{T_2}\right).$$

The root below $x_b$ is $x_e(T_2)=$ 0.00312. Inserting it and $T_2$ in the ideal form gives $D=$ 8.72 kJ/mol, a change of −1.90 kJ/mol or −17.9 %. This agrees with the prediction. Keeping the old $x_e$ would have given the wrong sign.

## Change 4: a nucleus free to choose its composition

**Reasoning.** The old composition remains available, so the largest $D$ cannot be smaller than before. The supersaturated matrix has a larger slope $G_a'=\mu_B-\mu_A$ than the matrix at equilibrium. The parallel tangent on a convex β curve therefore touches at a composition richer in B than $x_b$.

For the size, let the β curve be a parabola that touches the equilibrium tangent at $x_b$:

$$G_b(y) = G_a(x_e) + (y-x_e)\,G_a'(x_e) + \tfrac12 k\,(y-x_b)^2.$$

The curvature $k=$ 200 kJ/mol is assumed. Write $M = G_a'(x_0)-G_a'(x_e)$ for the difference in slope. The parallel-tangent condition becomes $k(y-x_b)=M$, so

$$y^* = x_b + \frac{M}{k}, \qquad D(x_0,y^*) = D(x_0,x_b) + \frac{M^2}{2k}.$$

The gain consists of $M^2/k$ from moving along the two diverging tangents, less $M^2/(2k)$ for climbing the parabola. A stiffer β curve gives a smaller shift and a smaller gain.

**Calculation.** For the ideal matrix,

$$M = RT\ln\frac{x_0(1-x_e)}{x_e(1-x_0)},$$

which is 12.6 kJ/mol. The favoured composition moves from 0.85 to 0.913, and $D$ rises by 0.396 kJ/mol, or +3.73 %. The nucleus with the largest driving force thus differs in composition from β at equilibrium.

## Change 5: solute content just above the solubility

**Reasoning.** Now $x_0-x_e$ is small compared with $x_e$, and the first-order result applies. It predicts that $D$ drops to about 0.273 kJ/mol. The true value must be lower, because in the ideal matrix

$$\frac{\partial^2 D}{\partial x_0^2} = -RT\left[\frac{x_b}{x_0^2}+\frac{1-x_b}{(1-x_0)^2}\right] < 0,$$

so the curve of $D$ against $x_0$ lies below its tangent at $x_e$.

**Calculation.** The ideal form gives $D=$ 0.266 kJ/mol, a change of −97.5 % from the baseline. The linear estimate is too high by 2.5 %.

At the baseline composition the same linear formula would give 32.8 kJ/mol, more than three times the value from the ideal form. The logarithms are needed there.

## Summary

| Change | $D$ (kJ/mol) | $\Delta D$ (kJ/mol) | What sets the sign |
|---|---:|---:|---|
| Baseline | 10.6 | 0 | – |
| 1. Solute doubled | 14.4 | +3.77 | $\mu_B$ in the matrix rises |
| 2. Solubility doubled | 6.83 | −3.78 | $G_b$ rises |
| 3. Temperature raised | 8.72 | −1.90 | $\Delta H>D$ |
| 4. Composition free | 11.0 | +0.396 | $D$ is maximised over $y$ |
| 5. Solute near solubility | 0.266 | −10.4 | $x_0$ approaches $x_e$ |